# Mass Transfer to a Rotating Disc at Schmidt Number One: a numerical check

```python
"""Mass transfer to a rotating disc at Schmidt number one.

Result under test: k = K(Sc)*sqrt(nu*Omega), with K(1) = 0.396, while the
large-Sc (Levich) formula 0.620*Sc**(-2/3) extrapolates to 0.620 at Sc = 1.
Symbols: x = z*sqrt(Omega/nu) scaled height; F, G, H scaled radial, swirl and
axial velocity; a = F'(0), b = G'(0), c = -H(far); phi scaled concentration
(0 at the disc, 1 far away); Sc = nu/D; K = phi'(0)/Sc.
"""
import numpy as np
import sympy as sp
from scipy.constants import R as R_GAS, g as GRAVITY, atm, torr
from scipy.integrate import simpson, solve_bvp, solve_ivp
from scipy.linalg import solve_banded
from scipy.special import gamma


def check_similarity_form():
    """Insert the similarity form in the full axisymmetric equations."""
    r, x, om, s, sc = sp.symbols("r x Omega s Sc", positive=True)
    F, G, H, phi = [sp.Function(n)(x) for n in ("F", "G", "H", "phi")]
    nu = om / s**2                      # s = sqrt(Omega/nu)
    u, v, w = r * om * F, r * om * G, om / s * H

    def dz(f):
        return s * sp.diff(f, x)

    def dr(f):
        return sp.diff(f, r)

    def lap(f):
        return dr(dr(f)) + dr(f) / r + dz(dz(f))

    mass = dr(u) + u / r + dz(w)
    radial = u * dr(u) - v**2 / r + w * dz(u) - nu * (lap(u) - u / r**2)
    swirl = u * dr(v) + u * v / r + w * dz(v) - nu * (lap(v) - v / r**2)
    species = u * dr(phi) + w * dz(phi) - nu / sc * lap(phi)
    Fp, Gp, pp = F.diff(x), G.diff(x), phi.diff(x)
    pairs = [
        (mass, om * (H.diff(x) + 2 * F)),
        (radial, r * om**2 * (F**2 - G**2 + H * Fp - Fp.diff(x))),
        (swirl, r * om**2 * (2 * F * G + H * Gp - Gp.diff(x))),
        (species, om * (H * pp - pp.diff(x) / sc)),
    ]
    for full, reduced in pairs:
        assert sp.simplify(sp.expand(full - reduced)) == 0


def flow_rhs(x, y):
    F, Fp, G, Gp, H = y[:5]
    return [Fp, F * F - G * G + H * Fp, Gp, 2 * F * G + H * Gp, -2 * F]


def flow_and_sensitivity(x, y):
    F, Fp, G, Gp, H = y[:5]
    out = flow_rhs(x, y)
    for k in (5, 10):
        dF, dFp, dG, dGp, dH = y[k:k + 5]
        out += [dFp, 2 * F * dF - 2 * G * dG + dH * Fp + H * dFp,
                dGp, 2 * dF * G + 2 * F * dG + dH * Gp + H * dGp, -2 * dF]
    return out


OPTIONS = dict(method="DOP853", rtol=1e-11, atol=1e-13)


def shoot(a, b, length):
    """Newton iteration on the two unknown wall slopes."""
    for _ in range(25):
        start = [0, a, 1, b, 0, 0, 1, 0, 0, 0, 0, 0, 0, 1, 0]
        run = solve_ivp(flow_and_sensitivity, (0, length), start, **OPTIONS)
        assert run.success
        e = run.y[:, -1]
        jac = np.array([[e[5], e[10]], [e[7], e[12]]])
        step = np.linalg.solve(jac, [-e[0], -e[2]])
        a, b = a + step[0], b + step[1]
        if np.max(np.abs(step)) < 1e-9:
            return a, b
    raise RuntimeError("Newton iteration did not converge")


def wall_gradient(a, b, length, sc):
    """phi'(0) by quadrature of exp(Sc*int H), with analytic far tail."""
    def rhs(x, y):
        return flow_rhs(x, y) + [y[4], np.exp(sc * y[5])]
    run = solve_ivp(rhs, (0, length), [0, a, 1, b, 0, 0, 0], **OPTIONS)
    assert run.success
    H, E, integral = run.y[4:7, -1]
    return 1 / (integral + np.exp(sc * E) / (-sc * H))


def fd_gradient(axial, sc, length=20.0, n=4000):
    """phi'(0) by finite differences for any axial velocity profile."""
    h = length / n
    x = h * np.arange(1, n)
    drift = sc * axial(x) / (2 * h)
    lower, upper = 1 / h**2 + drift, 1 / h**2 - drift
    bands = np.zeros((3, n - 1))
    bands[0, 1:] = upper[:-1]
    bands[1] = -2 / h**2
    bands[2, :-1] = lower[1:]
    rhs = np.zeros(n - 1)
    rhs[-1] = -upper[-1]
    phi = solve_banded((1, 1), bands, rhs)
    return (4 * phi[0] - phi[1]) / (2 * h)


def hot_gas(exponent, soret, t_wall, mesh, guess, sc=1.0, prandtl=2 / 3):
    """Heated disc, viscosity ~ T**exponent, ideal gas, by collocation.
    Unknowns: F, C F', G, C G', H, T/T_far, heat flux, phi, species flux;
    C = rho*mu relative to its far value; height is density-weighted."""
    def rhs(x, y):
        F, P, G, Q, H, t, S, phi, J = y
        C = t**(exponent - 1)
        dF, dG, dt = P / C, Q / C, prandtl * S / C
        dphi = sc * J / C - soret * phi * dt / t
        return np.vstack([dF, F * F - G * G + H * dF, dG,
                          2 * F * G + H * dG, -2 * F, dt, H * dt,
                          dphi, H * dphi])

    def ends(p, q):
        return np.array([p[0], p[2] - 1, p[4], p[5] - t_wall, p[7],
                         q[0], q[2], q[5] - 1, q[7] - 1])
    sol = solve_bvp(rhs, ends, mesh, guess, tol=1e-6, max_nodes=20000)
    assert sol.status == 0, sol.message
    return sol


check_similarity_form()

# Flow: shooting with stepwise longer domain
a, b = 0.5, -0.6
slopes = {}
for L in (3, 4, 5, 6, 8, 10, 12, 16, 20):
    a, b = shoot(a, b, L)
    slopes[L] = (a, b)
L = 20
flow = solve_ivp(flow_rhs, (0, L), [0, a, 1, b, 0], dense_output=True,
                 **OPTIONS)
grid = np.linspace(0, L, 4001)
F, Fp, G, Gp, H = flow.sol(grid)
c = -H[-1]
assert F.min() > -1e-6 and G.min() > -1e-6 and G.max() < 1 + 1e-9
assert abs(-b - 4 * simpson(F * G, x=grid)) < 1e-6
assert abs(a - simpson(G**2 - 3 * F**2, x=grid)) < 1e-6

# Species at Sc = 1, and the cause of the Levich error
K1 = wall_gradient(a, b, L, 1.0)
K1_12 = wall_gradient(*slopes[12], 12, 1.0)
K1_16 = wall_gradient(*slopes[16], 16, 1.0)
levich = (a / 3)**(1 / 3) / gamma(4 / 3)
fd_true = fd_gradient(lambda x: flow.sol(x)[4], 1.0)
fd_parabola = fd_gradient(lambda x: -a * x**2, 1.0)
assert abs(K1 - K1_16) < 1e-5
assert abs(fd_true - K1) < 1e-4
assert abs(fd_parabola - levich) < 1e-4
assert abs(fd_gradient(lambda x: flow.sol(x)[4], 3.0)
           - wall_gradient(a, b, L, 3.0)) < 1e-4
assert abs(K1 - 0.396) < 5e-4 and abs(levich - 0.620) < 5e-4

# Large-Sc correction series and small-Sc limit
c1 = (3 / a)**(4 / 3) * gamma(5 / 3) / (36 * gamma(4 / 3))
c2 = (b * (3 / a)**(5 / 3) / 90 + (3 / a)**(8 / 3) / 432) / gamma(4 / 3)
sc_big = 1e4
ratio_big = levich * sc_big**(1 / 3) / wall_gradient(a, b, L, sc_big)
s = sc_big**(-1 / 3)
assert abs(ratio_big - 1 - c1 * s - c2 * s**2) < 3e-5
K_small = wall_gradient(a, b, L, 1e-3) / 1e-3
assert abs(K_small / c - 1) < 3e-3
table = {q: wall_gradient(a, b, L, q) / q for q in (0.1, 1, 10, 100, 1000)}
assert all(value < c for value in table.values())

# Worked example: silane in argon, rough gas properties; the sticking
# probability, thermal-diffusion factor (size and sign) and splitting rate
# are assumed values
pressure_torr, rpm, radius = 100.0, 1500.0, 0.075
T_in, T_disc, x_silane = 300.0, 1300.0, 1e-3
mu_in, mu_exponent = 2.3e-5, 0.7
M_ar, M_si, M_silane, rho_si = 0.03995, 0.02809, 0.03212, 2330.0
sticking, soret, split_rate = 0.03, 0.05, 100.0
p = pressure_torr * torr
omega = 2 * np.pi * rpm / 60
T_film = (T_in + T_disc) / 2


def gas(T):
    """Molar density and kinematic viscosity of argon."""
    n = p / (R_GAS * T)
    return n, mu_in * (T / T_in)**mu_exponent / (n * M_ar)


n_film, nu = gas(T_film)
n_in, nu_in = gas(T_in)
speed = np.sqrt(nu * omega)
layer = np.sqrt(nu / omega)
k = K1 * speed
flux = k * n_film * x_silane
to_nm_min = M_si / rho_si * 1e9 * 60
growth = flux * to_nm_min
growth_levich = levich * speed * n_film * x_silane * to_nm_min
draw = np.pi * radius**2 * c * speed * n_film
draw_slm = draw * R_GAS * 273.15 / atm * 1000 * 60

# Neglected effects
t_wall = T_disc / T_in
mesh = np.linspace(0, L, 301)
f = flow.sol(mesh)
guess = np.vstack([f, 1 + (t_wall - 1) * f[2], 1.5 * (t_wall - 1) * f[3],
                   1 - f[2], -f[3]])
ideal = hot_gas(1.0, 0.0, t_wall, mesh, guess)
assert abs(ideal.y[8, 0] - K1) < 2e-5      # rho*mu constant: K unchanged
assert abs(ideal.y[1, 0] - a) < 2e-5 and abs(ideal.y[3, 0] - b) < 2e-5
real = hot_gas(mu_exponent, 0.0, t_wall, ideal.x, ideal.y)
drift = hot_gas(mu_exponent, soret, t_wall, real.x, real.y)
growth_hot = (real.y[8, 0] * np.sqrt(nu_in * omega) * n_in * x_silane
              * to_nm_min)
soret_shift = drift.y[8, 0] / real.y[8, 0] - 1
K09 = wall_gradient(a, b, L, 0.9) / 0.9
k_surface = sticking * np.sqrt(R_GAS * T_disc / (2 * np.pi * M_silane))
transport = k * n_film
surface = k_surface * p / (R_GAS * T_disc)
kinetic_loss = transport / (transport + surface)
suction = K1 * x_silane * M_si / M_ar
reynolds = omega * radius**2 / nu
buoyancy = GRAVITY * (T_disc - T_in) / T_film / (omega * speed)

x_d = 1 / K1
print(f"a = F'(0): {a:.5f}")
print(f"b = G'(0): {b:.5f}")
print(f"c = -H(far): {c:.5f}")
print(f"K at Sc=1, quadrature: {K1:.5f}")
print(f"K at Sc=1, finite differences: {fd_true:.5f}")
print(f"K at Sc=1, collocation (rho*mu const): {ideal.y[8, 0]:.5f}")
print(f"shift of K, L=12 to 20: {K1 - K1_12:.1e}")
print(f"shift of K, L=16 to 20: {K1 - K1_16:.1e}")
print(f"Levich coefficient: {levich:.5f}")
print(f"K at Sc=1 with parabolic inflow: {fd_parabola:.5f}")
print(f"Levich/true at Sc=1: {levich / K1:.4f}")
print(f"diffusion thickness 1/phi'(0) at Sc=1: {x_d:.3f}")
print(f"true H there: {flow.sol(x_d)[4]:.3f}")
print(f"parabola -a x^2 there: {-a * x_d**2:.3f}")
print(f"series c1, c2: {c1:.4f}, {c2:.4f}")
print(f"three-term K at Sc=1: {levich / (1 + c1 + c2):.4f}")
for q, value in table.items():
    print(f"Sc={q:g}: K={value:.5f}, Levich/true="
          f"{levich * q**(-2 / 3) / value:.4f}")
print(f"K at Sc=0.001: {K_small:.4f}")
print(f"Levich exceeds bound c below Sc: {(levich / c)**1.5:.3f}")
print(f"pressure: {pressure_torr:.0f} Torr; rotation: {rpm:.0f} rpm")
print(f"Omega: {omega:.2f} rad/s; disc radius: {radius * 1e3:.0f} mm")
print(f"T inlet, film, disc: {T_in:.0f}, {T_film:.0f}, {T_disc:.0f} K")
print(f"silane mole fraction: {x_silane:.1e}")
print(f"rough argon viscosity at inlet: {mu_in:.1e} Pa s")
print(f"rough viscosity exponent: {mu_exponent:.1f}")
print(f"silicon density: {rho_si / 1000:.2f} g/cm3")
print(f"film molar density: {n_film:.4f} mol/m3")
print(f"film nu: {nu * 1e4:.3f} cm2/s")
print(f"sqrt(nu Omega): {speed * 100:.2f} cm/s")
print(f"sqrt(nu/Omega): {layer * 1e3:.3f} mm")
print(f"k true: {k * 100:.2f} cm/s")
print(f"k Levich: {levich * speed * 100:.2f} cm/s")
print(f"silane flux: {flux:.3e} mol/(m2 s)")
print(f"growth rate: {growth:.1f} nm/min")
print(f"growth rate by Levich: {growth_levich:.1f} nm/min")
print(f"gas drawn in by disc, film properties: {draw_slm:.1f} standard L/min")
print(f"growth, variable properties: {growth_hot:.1f} nm/min")
print(f"variable-property shift: {100 * (growth_hot / growth - 1):.1f} %")
print(f"thermal diffusion, factor {soret}: {100 * soret_shift:.1f} %")
print(f"shift of K for Sc=0.9: {100 * (K09 / K1 - 1):.1f} %")
print(f"surface-kinetics loss, sticking {sticking}: "
      f"{100 * kinetic_loss:.1f} %")
print(f"wall suction -H(0): {suction:.1e}")
print(f"rough gas splitting {split_rate:.0f} 1/s, over Omega: "
      f"{split_rate / omega:.2f}")
print(f"Reynolds number Omega R^2/nu, film nu: {reynolds:.0f}")
print(f"diffusion thickness / radius, film nu: {x_d * layer / radius:.3f}")
print(f"buoyancy number, film properties: {buoyancy:.2f}")
print("all good")
```

Printed output:

```
a = F'(0): 0.51023
b = G'(0): -0.61592
c = -H(far): 0.88447
K at Sc=1, quadrature: 0.39625
K at Sc=1, finite differences: 0.39625
K at Sc=1, collocation (rho*mu const): 0.39625
shift of K, L=12 to 20: 9.0e-06
shift of K, L=16 to 20: 2.5e-07
Levich coefficient: 0.62045
K at Sc=1 with parabolic inflow: 0.62045
Levich/true at Sc=1: 1.5658
diffusion thickness 1/phi'(0) at Sc=1: 2.524
true H there: -0.678
parabola -a x^2 there: -3.250
series c1, c2: 0.2980, 0.1451
three-term K at Sc=1: 0.4299
Sc=0.1: K=0.76581, Levich/true=3.7606
Sc=1: K=0.39625, Levich/true=1.5658
Sc=10: K=0.11341, Levich/true=1.1786
Sc=100: K=0.02687, Levich/true=1.0717
Sc=1000: K=0.00602, Levich/true=1.0313
K at Sc=0.001: 0.8831
Levich exceeds bound c below Sc: 0.588
pressure: 100 Torr; rotation: 1500 rpm
Omega: 157.08 rad/s; disc radius: 75 mm
T inlet, film, disc: 300, 800, 1300 K
silane mole fraction: 1.0e-03
rough argon viscosity at inlet: 2.3e-05 Pa s
rough viscosity exponent: 0.7
silicon density: 2.33 g/cm3
film molar density: 2.0044 mol/m3
film nu: 5.707 cm2/s
sqrt(nu Omega): 29.94 cm/s
sqrt(nu/Omega): 1.906 mm
k true: 11.86 cm/s
k Levich: 18.58 cm/s
silane flux: 2.378e-04 mol/(m2 s)
growth rate: 172.0 nm/min
growth rate by Levich: 269.3 nm/min
gas drawn in by disc, film properties: 12.6 standard L/min
growth, variable properties: 165.9 nm/min
variable-property shift: -3.5 %
thermal diffusion, factor 0.05: -0.8 %
shift of K for Sc=0.9: 4.8 %
surface-kinetics loss, sticking 0.03: 2.7 %
wall suction -H(0): 2.8e-04
rough gas splitting 100 1/s, over Omega: 0.64
Reynolds number Omega R^2/nu, film nu: 1548
diffusion thickness / radius, film nu: 0.064
buoyancy number, film properties: 0.26
all good
```
